# Climbing-image nudged elastic bands for charged-defect migration at fixed charge

## What the barrier can depend on

Let $E_q(\mathbf R)$ be the energy of a defect in charge state $q$ at configuration $\mathbf R$. Adding a constant $c_q$ to $E_q$ changes no force, so it can move neither a minimum $M_q$ nor a saddle $S_q$. The barrier of one charge state must therefore be a difference in which $c_q$ cancels,
$$E_{b,q}=E_q(S_q)-E_q(M_q).$$
The electron reservoir contributes just such a constant. With the Fermi level $E_F$ measured from the valence-band edge, the formation energy is, up to a common constant, $\Omega_q=E_q+qE_F$. A reported barrier that changes with $E_F$ while $E_q$ is held fixed thus compares two charge states.

Dimensions restrict the spring constant $k$ in the same way. It has the unit of a Hessian eigenvalue $\lambda$, eV/nm². If springs displace the saddle image, a linear response must have the form $(k/\lambda)\times$ length. Because the energy is stationary at the saddle, the resulting error is of order $k^2\times$ length$^2/\lambda$. The scheme below removes this term.

## Forces on the band

The band is a chain $\mathbf R_0,\dots,\mathbf R_{N+1}$ with both ends fixed at relaxed minima, and every image carries the same number of electrons. All coordinates here have the same mass. Write $\mathbf g=\nabla E_q$, let $\boldsymbol\tau$ be the unit tangent at an image, and let $\ell_\pm=|\mathbf R_{i\pm1}-\mathbf R_i|$. A minimum-energy path satisfies $(I-\boldsymbol\tau\boldsymbol\tau^T)\mathbf g=0$. An ordinary image feels
$$\mathbf F_i=-(I-\boldsymbol\tau\boldsymbol\tau^T)\mathbf g+k(\ell_+-\ell_-)\boldsymbol\tau .$$
The first term is perpendicular to $\boldsymbol\tau$ and the second is parallel to it, so $\mathbf F_i=0$ requires each to vanish. The second then gives $\ell_+=\ell_-$ for any uniform $k>0$. Since $k$ appears in neither condition, the fixed points do not depend on it.

The tangent lies along the segment joining the image to its neighbour of higher energy, and it always points towards increasing $i$, so that the spring term pulls the image towards the longer gap. At an image that is a local energy maximum or minimum along the band, the two segments are mixed:
$$\boldsymbol\tau\propto w_+(\mathbf R_{i+1}-\mathbf R_i)+w_-(\mathbf R_i-\mathbf R_{i-1}).$$
The weights are the larger and smaller of $|E_{i+1}-E_i|$ and $|E_{i-1}-E_i|$, the larger going to the side of the higher neighbour. When a neighbour becomes level with the image, the smaller weight reaches zero, so the tangent passes continuously into the one-sided rule.

The uphill choice matters for stability. Take a straight stretch of path with $\mathbf g=G\boldsymbol\tau_0$, spacing $\ell$, and small sideways displacements $u_i\mathbf n$. If $i+1$ is uphill, the tangent becomes $\boldsymbol\tau_0+\varphi\mathbf n$ with $\varphi=(u_{i+1}-u_i)/\ell$. To first order the projection then gives
$$-G\boldsymbol\tau_0+G(\boldsymbol\tau_0+\varphi\mathbf n)=\frac{G}{\ell}(u_{i+1}-u_i)\mathbf n .$$
For a zigzag, $u_{i+1}=-u_i$, this is $-(2G/\ell)u_i\mathbf n$, which adds to the restoring stiffness $\lambda_\perp$ of the valley. Using the downhill segment gives $\varphi=(u_i-u_{i-1})/\ell$ and the opposite sign, so a small zigzag grows at first when $2G/\ell>\lambda_\perp$. With fixed ends it may later die out, but it can become large before it does.

## The climbing image

The highest image $c$ receives no spring force, and the parallel part of its true force is reversed:
$$\mathbf F_c=-\mathbf g+2(\mathbf g\cdot\boldsymbol\tau)\boldsymbol\tau=-P\mathbf g,\qquad P=I-2\boldsymbol\tau\boldsymbol\tau^T .$$
Since $\boldsymbol\tau^T\boldsymbol\tau=1$,
$$P^2=I-4\boldsymbol\tau\boldsymbol\tau^T+4\boldsymbol\tau(\boldsymbol\tau^T\boldsymbol\tau)\boldsymbol\tau^T=I .$$
Thus $P$ is invertible, and $\mathbf F_c=0$ holds if and only if $\mathbf g=0$. The converged climber is a stationary point of $E_q$ even when the tangent is inaccurate and the other images are sparse. The equal-spacing condition no longer acts at $c$, so spacing is uniform on each side of it but may differ between the sides.

A stationary point need not be a saddle of the right kind. Displace the climber by $\mathbf u$ from a stationary point with Hessian $H$. The variation of $P$ multiplies $\mathbf g=0$, so to first order $\mathbf F_c=-PH\mathbf u$ and relaxation follows $\dot{\mathbf u}=-M\mathbf u$ with $M=PH$.

In two dimensions let $H$ have eigenvalues $\lambda_1<\lambda_2$ with unit eigenvectors $\mathbf v_1,\mathbf v_2$, and let $\boldsymbol\tau=\cos\theta\,\mathbf v_1+\sin\theta\,\mathbf v_2$. A reflection has determinant $-1$, so $\det M=-\lambda_1\lambda_2$. The trace is
$$\operatorname{tr}M=\lambda_1+\lambda_2-2\boldsymbol\tau^TH\boldsymbol\tau=\lambda_1(1-2\cos^2\theta)+\lambda_2(1-2\sin^2\theta)=(\lambda_2-\lambda_1)\cos2\theta .$$
Both eigenvalues of a $2\times2$ matrix have positive real part exactly when its trace and determinant are positive. The climber is therefore attracted when $\lambda_1<0<\lambda_2$ and the tangent lies within 45° of the unstable direction.

In more dimensions an attracting point with nonsingular $H$ has exactly one negative eigenvalue. The determinant, $\det M=-\det H>0$, requires an odd number. To exclude three or more, write $\tau_i$ for the components of $\boldsymbol\tau$ along the eigenvectors of $H$. An eigenvalue $\mu$ of $M$ that is not an eigenvalue of $H$ satisfies
$$1-2\sum_i\frac{\tau_i^2\lambda_i}{\lambda_i-\mu}=0 .$$
Between two neighbouring negative $\lambda_i$ the left side runs from $-\infty$ to $+\infty$, so it has a root $\mu<0$ and the point repels. If two negative $\lambda_i$ coincide, or one has $\tau_i=0$, that $\lambda_i$ is itself an eigenvalue of $M$, with the same result.

A symmetric starting band or an early stop can still leave the climber at a point that does not attract. The lowest few Hessian eigenvalues should therefore be computed.

## Pseudocode

```
choose q; fix the electron number for every calculation
relax both end minima M, M' in charge state q
place N images on a line or other guess between them
stage 1: repeat until max|F| < tol
    energies and gradients of all images at charge q
    tangents from energies and neighbours
    F = -(g - (g.t)t) + k(l_plus - l_minus)t
    R = R + step*F
c = image of highest energy
stage 2: repeat as above, but F_c = -g + 2(g.t)t
check: |g(c)| small, one negative Hessian eigenvalue,
       same charge localized at the defect in all images
return E_q(R_c) - E_q(M)
```

In a first-principles calculation a fixed electron number is necessary but not sufficient: the added charge may move from the defect to a band edge. The occupation and localization of the defect level must be followed along the band. Supercell corrections must also be consistent. For a point charge in a uniform dielectric, translation invariance makes the periodic-image energy independent of position, so it cancels at fixed $q$ and fixed cell. It does not cancel between different charges, and position-dependent corrections need not cancel at all.

## Cost and step length

Each iteration needs $N$ independent force evaluations. Along a uniform chain of $m$ segments between fixed points, the spring operator has eigenvalues $4k\sin^2(j\pi/2m)$, $j=1,\dots,m-1$, all below $4k$. If $\Lambda$ estimates the largest stiffness from the energy surface, including the $2G/\ell$ term, a step $1/(\Lambda+4k)$ is a reasonable choice. Ignoring the coupling between sliding and sideways motion, the slowest sliding mode decays by a factor $e$ in about
$$n_e\approx\frac{\Lambda+4k}{4k\sin^2(\pi/2m)}$$
iterations. Weak springs make sliding slow; very strong ones shorten the step and slow the sideways motion. The spring constant thus affects the cost, not the converged answer. With $\Lambda=1600$ eV/nm² and $m=5$, this estimate gives 94, 31 and 16 iterations for $k=50$, 200 and 800 eV/nm².

## Worked example

A donor interstitial with charge $+1$ or $0$ hops away from a fixed acceptor of charge $-1$. Its position is $(x,y)$, and host relaxation is folded into the surface. With $s=\sin^2(\pi x/a)$,
$$U=As+D\sin\frac{4\pi x}{a}+\frac K2(y-bs)^2,$$
$$E_+=U-\frac{C}{\sqrt{(x+L)^2+y^2}},\qquad E_0=U+\varepsilon_s-\Delta s-\gamma y .$$
The neutral energy includes one extra electron, counted from the valence-band edge.

The chosen values are $a=0.32$ nm, $A=1.5$ eV, $D=0.10$ eV, $K=600$ eV/nm², $b=0.05$ nm, $L=0.6$ nm, $\varepsilon_s=2.9$ eV, $\Delta=0.5$ eV and $\gamma=2.0$ eV/nm. A dielectric constant of 10 gives $C=e^2/(4\pi\varepsilon_0\varepsilon_r)=0.144$ eV nm. The defect mass is 14 u, the gap 3.4 eV, $E_F=2.9$ eV and $T=500$ K, so $k_BT=0.0431$ eV.

The positive band with seven movable images puts the climber at $(0.173,0.049)$ nm, beyond the midpoint mainly because the $D$ term still rises with $x$ at $x=a/2$, with slope $4\pi D/a$. The barrier is 1.609 eV. Changing $k$ from 50 to 200 and 800 eV/nm² leaves it unchanged within the tested $10^{-9}$ eV, and no image coordinate differs from its value at $k=200$ eV/nm² by more than $4\times10^{-8}$ nm. These residual shifts belong to bands stopped at a largest force component below $10^{-6}$ eV/nm. Spacing is 0.0388 nm before the climber and 0.0479 nm after it.

The Hessian eigenvalues at the climber are $-352$ and $606$ eV/nm², so it is a first-order saddle. Its tangent is 1.3° from the unstable direction. For this Hessian, the predicted stability was tested with tangents at 0°, 40° and 50°: the first two attract and the last does not.

An independent test uses the definition of the barrier as the lowest energy at which the two minima become connected. Flooding a grid of step 0.0005 nm gives 1.6086 eV for the positive defect and 0.9743 eV for the neutral one. Both agree with the bands within the tested $10^{-4}$ eV. This also excludes a lower pass inside the flooded region, $-0.10<x<0.42$ nm and $-0.10<y<0.15$ nm. Such a search is impractical in many dimensions, where several initial paths should be tried.

Without climbing, the highest image lies below the saddle by 0.054 eV for seven images and 0.003 eV for fifteen. Near the saddle the deficit is about $\frac12|\lambda_1|r^2$, where $r$ is the distance to the saddle along the path. The two values correspond to $r\approx0.017$ and 0.004 nm. The error thus depends on where an image happens to fall, not on $N$ alone. With climbing, both image counts give the same barrier within the tested $10^{-9}$ eV.

## Corner cutting when springs leak

Suppose the perpendicular spring force is kept. Define
$$\mathbf d_\perp=(I-\boldsymbol\tau\boldsymbol\tau^T)(\mathbf R_{c+1}+\mathbf R_{c-1}-2\mathbf R_c).$$
The climber stops where $-P\mathbf g+k\mathbf d_\perp=0$. Multiplying by $P$, and using $P^2=I$ and $P\mathbf d_\perp=\mathbf d_\perp$, gives $\mathbf g=k\mathbf d_\perp$. Near the saddle $\mathbf g\approx H\boldsymbol\delta$, hence
$$\boldsymbol\delta\approx kH^{-1}\mathbf d_\perp,\qquad \delta E\approx\tfrac12\boldsymbol\delta^TH\boldsymbol\delta=\tfrac12k^2\mathbf d_\perp^TH^{-1}\mathbf d_\perp .$$
This is the form required by dimensions. For equal spacing $\ell$ and path curvature $\kappa$, $|\mathbf d_\perp|\approx\kappa\ell^2$, so at fixed $k$ the energy error falls as $\ell^4$.

At $k=20$ eV/nm² the formula, with $\mathbf d_\perp$ taken from the undisturbed band, predicts a shift of $3.56\times10^{-4}$ nm; the relaxed band gives $3.52\times10^{-4}$ nm. At $k=200$ eV/nm² the shift is $3.2\times10^{-3}$ nm, about 10% below linear scaling, and the barrier is too high by 0.003 eV. That is small here, but it depends on $k$, whereas the projected scheme has no such term.

## What happens if the charge is allowed to switch

Define the vertical level $\varepsilon(\mathbf R)=E_0(\mathbf R)-E_+(\mathbf R)$. The neutral state is cheaper where $\varepsilon<E_F$. Along the positive band $\varepsilon$ falls from 3.14 eV at the starting site to 2.50 eV at the saddle. With $E_F=2.9$ eV, choosing the cheapest charge at each image would switch the defect from positive to neutral on the way up.

The resulting surface is $\min(\Omega_+,\Omega_0)$, with $\Omega_+=E_++E_F$ and $\Omega_0=E_0$. If its highest unavoidable point is the neutral saddle, its apparent barrier is
$$E_{\rm mix}=E_0(S_0)-E_+(M_+)-E_F=E_{b,0}+\Delta\Omega,$$
where $\Delta\Omega=E_0(M_0)-E_+(M_+)-E_F$. Here this is $0.9743+0.2294=1.2037$ eV. Flooding the lower surface confirms it, and lowering $E_F$ by 0.1 eV raises it to 1.304 eV: the slope is $-1$. The number is neither the positive barrier, 1.609 eV, nor the neutral one, 0.974 eV. A climber can converge smoothly to it, so convergence does not reveal the switch.

If the highest point instead lies on the seam $\Omega_+=\Omega_0$, with nonzero gradients on both sides, the force jumps there. The climber then has no zero of the force to converge to. The remedy is to run one complete band for each charge state.

## When the mixed number has a meaning

The harmonic rate of one charge state follows from the one-way thermal flux through a line across the saddle. With $\lambda_a,\lambda_b$ the Hessian eigenvalues at the minimum, $\lambda_s$ the positive one at the saddle and $m_d$ the defect mass,
$$\Gamma=\sqrt{\frac{k_BT}{2\pi m_d}}\;\frac{\sqrt{2\pi k_BT/\lambda_s}}{2\pi k_BT/\sqrt{\lambda_a\lambda_b}}\;e^{-E_b/k_BT}=\frac{\omega_a\omega_b}{2\pi\omega_s}e^{-E_b/k_BT},$$
with $\omega=\sqrt{\lambda/m_d}$. The two Gaussian integrals run over the dividing line and the basin. For the positive defect, replacing them by numerical integrals over the full surface changes the rate by 0.3% at 100 K and 1.3% at 500 K. The 500 K rates are $\Gamma_+=4.8\times10^{-4}$ s⁻¹ and $\Gamma_0=1.0\times10^3$ s⁻¹.

These rates are for the hop away from the acceptor. The surface also allows a hop towards it, which for the positive defect has a lower barrier, 1.479 eV, and is about 20 times faster at 500 K. That hop is left out below, so the results are rates of the outward hop, not of leaving the site in any direction.

At the site let $c$ be the electron-capture rate and $e_n$ the emission rate. The occupations obey
$$\dot p_+=-(c+\Gamma_+)p_++e_np_0,\qquad \dot p_0=cp_+-(e_n+\Gamma_0)p_0 .$$
If exchange is much faster than both hops, $p_0/p_+$ settles at $\rho=c/e_n$. Adding the equations then gives the outward hop rate
$$\Gamma_{\rm tot}=\frac{\Gamma_++\rho\Gamma_0}{1+\rho}.$$
Equilibrium fixes $\rho=2(Z_0/Z_+)e^{-\Delta\Omega/k_BT}$, where 2 is the spin degeneracy of the neutral state and $Z_0/Z_+$ is the classical vibrational ratio. Here $\rho=0.01135$, so
$$\Gamma_{\rm tot}=\frac{4.8\times10^{-4}+0.01135\times1013}{1.01135}\approx11.4\ \text{s}^{-1}.$$
The slowest eigenvalue of the two equations gives the same value.

Since $\Gamma_+$ is negligible here, $\Gamma_{\rm tot}\propto[\rho/(1+\rho)]e^{-E_{b,0}/k_BT}$. Differentiating its logarithm with respect to $-1/k_BT$, at fixed $E_F$, gives $E_{b,0}+\Delta\Omega/(1+\rho)=1.201$ eV. For $\rho\ll1$ this tends to $E_{\rm mix}$. At fixed $E_F$, the mixed number is thus the activation energy of capture at the site followed by a neutral hop. If the electron density is fixed instead, $E_F$ moves with temperature. With a fixed gap $E_g$ and a conduction-band density of states proportional to $T^{3/2}$, the same derivative becomes
$$E_{b,0}+\frac{E_0(M_0)-E_+(M_+)-E_g-\frac32k_BT}{1+\rho}\approx0.64\ \text{eV}.$$
A measured slope must therefore be compared with the expression for the condition that was held fixed.

The opposite limit is different. When $p_0\ll p_+$, setting $\dot p_0\approx0$ gives a rate $\Gamma_++c\Gamma_0/(e_n+\Gamma_0)$. If $\Gamma_0\gg e_n$, this becomes $\Gamma_++c$: nearly every capture leads to a hop, and capture sets the pace.

In the example an assumed cross-section of $10^{-15}$ cm² and electron mass of 0.2 free-electron masses give $c=1.4\times10^6$ s⁻¹ and $e_n=1.2\times10^8$ s⁻¹, so fast exchange holds. A single passage is another matter. The stretch with $\varepsilon<E_F$ is 0.21 nm long and would take 0.39 ps at the constant speed $\sqrt{k_BT/m_d}$. For free motion on this surface, without friction from host modes, this overestimates the typical time, because the defect moves faster away from the saddle. With the capture rate $c$ of the site, the capture probability on this stretch is then at most about $5\times10^{-7}$. The level lies below the conduction band everywhere, so capture is also possible where $\varepsilon>E_F$; the same estimate over the whole 0.34 nm path stays below $10^{-6}$. Charge is conserved during almost every positive hop, although it equilibrates between hops.

## Reading the numbers for a device

The gap, dielectric constant and hop length are roughly those of GaN, and the mass is that of nitrogen. Barriers of 1 to 2 eV are a plausible rough range for such an interstitial, but this surface is not a computed GaN surface. The continuum Coulomb attraction at 0.6 nm is also rough.

One assumption that can fail in a power device is the supply of electrons. At fixed temperature and emission rate, $\rho$ is proportional to electron density. The example has $4.4\times10^{13}$ cm⁻³; the neutral route falls to the positive rate near $2\times10^9$ cm⁻³. In a region depleted well below that, with no other source of electrons, the model rate of the outward hop drops from 11 to $5\times10^{-4}$ s⁻¹ and the relevant barrier returns to 1.61 eV.

Such a region may also carry a strong field. For a field $F$ along $+x$, the energy gains $-eFx$. Since $E_+$ is stationary at both $M$ and $S$, their displacements do not contribute to first order, and the barrier changes by $-eF(x_S-x_M)$. At 2 MV/cm this is $-0.037$ eV, which speeds the forward positive hop by a factor of about 2.4 at 500 K.

Harmonic quantum corrections raise the positive rate by 5% at 500 K. The tunnelling crossover temperature, $\hbar|\omega_1|/(2\pi k_B)$ with $|\omega_1|=\sqrt{|\lambda_1|/m_d}$, is about 60 K, far below the temperature of use. Explicit host modes, recrossing of the saddle, further charge states and the temperature dependence of the gap remain outside the model. The remaining values, including the energies and levels along the positive band, are in the numerical output.

## Values computed for the example and the checks

```
Inputs: hop 0.32 nm, corrugation 1.5 eV, skew 0.1 eV, bow 0.05 nm
Transverse stiffness 600 eV/nm^2, mass 14 u
Level 2.9 eV, drop 0.5 eV, slope 2.0 eV/nm
Acceptor distance 0.6 nm, dielectric constant 10
Gap 3.4 eV, Fermi level 2.9 eV, temperature 500 K
Coulomb constant e^2/(4 pi eps0 eps_r): 0.1440 eV nm
Positive band, k = 200: image, x (nm), y (nm), E - E_M (eV), level (eV)
  0  -0.0134   0.0009   0.0000   3.1352
  1   0.0247   0.0084   0.2175   3.0848
  2   0.0609   0.0224   0.6082   2.9147
  3   0.0966   0.0374   0.9992   2.7013
  4   0.1341   0.0475   1.3943   2.5324
  5   0.1728   0.0492   1.6086   2.4955
  6   0.2198   0.0396   1.2127   2.6496
  7   0.2644   0.0220   0.4480   2.8876
  8   0.3073   0.0008   0.0866   3.0495
Climbing image number: 5
Spacing before / after climber: 0.03879 / 0.04792 nm
Positive barrier, k = 50 eV/nm^2: 1.608552 eV
Positive barrier, k = 200 eV/nm^2: 1.608552 eV
Positive barrier, k = 800 eV/nm^2: 1.608552 eV
Largest image shift between springs: 3.9e-08 nm
Positive barrier with 15 images: 1.608552 eV
Barrier missed without climbing, 7 / 15 images: 0.0538 / 0.0028 eV
Flood barrier, positive / neutral: 1.60856 / 0.97429 eV
Neutral barrier from band: 0.974282 eV
Neutral saddle x, y: 0.1777, 0.0518 nm
Hessian eigenvalues at positive saddle: -352.0, 606.0 eV/nm^2
Angle of climber tangent to unstable mode: 1.31 degrees
Leaky springs k = 20: shift 3.516e-04, predicted 3.558e-04 nm
Leaky springs k = 200: shift 3.207e-03 nm
Leaky energy error, k = 20 / 200: 3.74e-05 / 3.11e-03 eV
Mixed-charge barrier at E_F = 2.9 / 2.8 eV: 1.2037 / 1.3037 eV
Slope of mixed-charge barrier with E_F: -1.0000
Neutral minus positive formation energy at site: 0.2294 eV
Prefactor, positive / neutral: 7.839e+12 / 6.697e+12 1/s
Hop rate, positive / neutral: 4.795e-04 / 1.013e+03 1/s
Neutral-to-positive population ratio: 1.135e-02
Electron density 4.41e+13 cm^-3, thermal speed 3.11e+07 cm/s
Assumed cross-section 1e-15 cm^2, electron mass ratio 0.2
Capture / emission rate: 1.37e+06 / 1.21e+08 1/s
Escape rate, master equation / weighted sum: 1.1365e+01 / 1.1365e+01 1/s
Activation energy of total rate: 1.2011 eV
Field 2 MV/cm: barrier change -0.0371, first order -0.0372 eV
Quantum factor on positive rate: 1.0488; crossover 60 K
Integral / harmonic rate at 100 K, 500 K: 0.9975, 0.9871
Path length with level below E_F 0.212 nm, passage 0.39 ps
Capture probability in one passage: 5.3e-07
```
